\section*{Energy at fixed displacement field and its derivative in a periodic insulator}

\section{The situation}

An insulating film lies between two metal plates. The plates carry a fixed free charge and are then disconnected, so the film may change its polarization while the free charge stays put. The quantity under control is the displacement field $D$, which equals the free charge per plate area. The voltage and the internal field $\mathcal E$ adjust themselves. We want the energy that the electrons and ions of one unit cell make stationary under this condition, and its rate of change with $D$.

The cell is rigid, with volume $\Omega$. Its internal state $v$ comprises the ion positions and the occupied cell-periodic orbitals, described by independent real coordinates, so that normalization needs no separate constraint. The insulator has a gap and no free charge inside, and its state repeats from cell to cell. In SI form
\begin{equation}
\mathbf D=\varepsilon_0\boldsymbol{\mathcal E}+\mathbf P .
\label{D}
\end{equation}
In a finite field an infinite crystal has no true ground state, because electrons could tunnel across the gap. We therefore mean a long-lived state, stationary against small changes of $v$.

\section{The mean field in a cell}

Let $z$ be the plate normal, $c$ the cell height, and $\rho(z)$ the charge density averaged over the plane. Gauss's law, starting from the bottom plate and passing through complete neutral cells, gives at height $z$ inside a cell
\begin{equation}
\varepsilon_0\mathcal E_{\rm tot}(z)=D+\int_0^z\rho(z')\,dz' .
\end{equation}
We average over the cell. In the double integral, $\rho(z')$ is counted for all $z$ between $z'$ and $c$, a length $c-z'$:
\begin{align}
\varepsilon_0\mathcal E
&=D+\frac1c\int_0^c(c-z')\rho(z')\,dz' \nonumber\\
&=D-\frac1c\int_0^c z'\rho(z')\,dz'=D-P .
\label{gauss}
\end{align}
The term with $c$ vanishes by neutrality. What remains is the dipole of the repeated unit per volume, which is $P$.

The unit must be the one with which the film ends. If a sheet of charge density $s$ is moved up by one cell in every unit, the interior is unchanged but $P$ grows by $sc/c=s$. The same interior field then needs a $D$ larger by $s$. Hence $D$ and $P$ must be counted on the same branch. The numerical output contains two such terminations of a stack of charged sheets, with $P=-0.055$ and $0.945\,e/\mathrm{nm^2}$. In both, the energy per added cell, summed directly from Coulomb's law, agrees with the field energy derived below to a relative error of $2\times10^{-6}$.

\section{The functional}

Write the microscopic field as $\boldsymbol{\mathcal E}+\mathbf e(\mathbf r)$, where $\mathbf e$ is periodic with zero cell average. Its energy in one cell is
\begin{align}
\frac{\varepsilon_0}{2}\int_\Omega|\boldsymbol{\mathcal E}+\mathbf e|^2d^3r
={}&\frac{\Omega\varepsilon_0}{2}|\boldsymbol{\mathcal E}|^2
+\varepsilon_0\boldsymbol{\mathcal E}\cdot\int_\Omega\mathbf e\,d^3r
\nonumber\\
&+\frac{\varepsilon_0}{2}\int_\Omega|\mathbf e|^2d^3r .
\end{align}
The middle term is zero. The last term, without the constant self-energy of point ions, is the usual periodic electrostatic energy, whose Fourier sum omits $\mathbf G=0$. Together with the kinetic, exchange and correlation energies it forms $E_0(v)$, the zero-field energy expression evaluated for the state $v$, even if that state has been polarized by a field. We take exchange and correlation to have no separate dependence on $\boldsymbol{\mathcal E}$ or $\mathbf P$.

Adding the first term and eliminating the field with \eqref{D} gives
\begin{equation}
\boxed{\;U(\mathbf D,v)=E_0(v)+\frac{\Omega}{2\varepsilon_0}
\left|\mathbf D-\mathbf P(v)\right|^2\;}
\label{U}
\end{equation}
For extended electrons $\mathbf P(v)$ is the Berry-phase polarization, followed continuously on one branch. Plates fix only the normal component of $\mathbf D$. If the tangential mean field is zero, only the normal component appears in the square. The vector form applies when all components of $\mathbf D$ are prescribed.

\section{The derivative}

Let $v_a$ be one internal coordinate. At fixed $\mathbf D$, stationarity requires
\begin{equation}
0=\frac{\partial U}{\partial v_a}
=\frac{\partial E_0}{\partial v_a}
-\frac{\Omega}{\varepsilon_0}(\mathbf D-\mathbf P)\cdot
\frac{\partial\mathbf P}{\partial v_a}
=\frac{\partial E_0}{\partial v_a}
-\Omega\boldsymbol{\mathcal E}\cdot\frac{\partial\mathbf P}{\partial v_a}.
\label{stat}
\end{equation}
This is also the condition for $E_0-\Omega\boldsymbol{\mathcal E}\cdot\mathbf P$ to be stationary at constant field. The $\boldsymbol{\mathcal E}$ defined by \eqref{D} is therefore the field that acts on electrons and ions.

Now follow the stationary state $v(\mathbf D)$ and set $U(\mathbf D)=U(\mathbf D,v(\mathbf D))$. The chain rule gives
\begin{align}
\frac{dU}{dD_i}
&=\left.\frac{\partial U}{\partial D_i}\right|_v
+\sum_a\frac{\partial U}{\partial v_a}\frac{dv_a}{dD_i}
\nonumber\\
&=\frac{\Omega}{\varepsilon_0}(D_i-P_i)+0
=\Omega\,\mathcal E_i .
\label{main}
\end{align}
The sum vanishes by \eqref{stat}, although the state itself does change with $\mathbf D$. If a calculation stops before it is stationary, the sum survives and the slope of the computed energies differs from $\Omega\mathcal E_i$ by that amount.

The result is electrical work. For a cell of plate area $A$ and height $h$, adding charge $dQ=A\,dD$ at voltage $V=h\mathcal E$ costs
\begin{equation}
dU=V\,dQ=(h\mathcal E)(A\,dD)=\Omega\mathcal E\,dD .
\end{equation}

\paragraph{Units.} The factor in \eqref{main} depends on the definition of $D$. In Gaussian units $\mathbf D=\boldsymbol{\mathcal E}+4\pi\mathbf P$ and the field term is $(\Omega/8\pi)|\mathbf D-4\pi\mathbf P|^2$. Its derivative is $\Omega\boldsymbol{\mathcal E}/4\pi$, so the phrase ``field times volume'' then needs the factor $1/4\pi$. In Rydberg units with charge in $e$, the relation $e^2/(4\pi\varepsilon_0a_0)=2\,\mathrm{Ry}$ gives $\varepsilon_0=1/(8\pi)$. With $D$ defined by \eqref{D}, the field term is $4\pi\Omega|\mathbf D-\mathbf P|^2$ and \eqref{main} keeps its form.

\section{A linear dielectric}

Take one component and $E_0=\Omega P^2/(2\varepsilon_0\chi)$ with $\chi>0$. Stationarity in $P$ gives $P/\chi=D-P$, so $P=\chi D/(1+\chi)$ and $D-P=D/(1+\chi)$. Then
\begin{equation}
U=\frac{\Omega D^2}{2\varepsilon_0}\,
\frac{\chi+1}{(1+\chi)^2}
=\frac{\Omega D^2}{2\varepsilon_0(1+\chi)},\qquad
\frac{dU}{dD}=\frac{\Omega D}{\varepsilon_0(1+\chi)}=\Omega\mathcal E .
\end{equation}
The limit $\chi\to0$ is the vacuum capacitor.

\section{Fixed field, fixed displacement and stability}

The two electrical conditions are joined by a Legendre transformation. For one component consider
\begin{equation}
L=E_0-\Omega\mathcal E P-\tfrac12\Omega\varepsilon_0\mathcal E^2
+\Omega\mathcal E D .
\end{equation}
Setting $\partial L/\partial\mathcal E=\Omega(D-P-\varepsilon_0\mathcal E)=0$ returns \eqref{D}. Inserting $D-P=\varepsilon_0\mathcal E$ gives $L=E_0+\frac12\Omega\varepsilon_0\mathcal E^2$, which is \eqref{U}. The stationary states are thus the same, but their stability can differ.

Let $\mathbf p$ be the vector with components $\partial P/\partial v_a$. The second derivatives at constant field form the matrix $K_{\mathcal E}$ with elements $\partial_a\partial_bE_0-\Omega\mathcal E\,\partial_a\partial_bP$. Differentiating \eqref{stat} at constant $D$ also acts on the factor $D-P$, so
\begin{equation}
K_D=K_{\mathcal E}+\frac{\Omega}{\varepsilon_0}\,\mathbf p\,\mathbf p^{T}.
\label{K}
\end{equation}
The added term is the electrostatic cost of changing $P$ while the free charge stays fixed.

Define the differential permittivity by $dD=\varepsilon_0\varepsilon_r\,d\mathcal E$. At stationary states a field change gives $K_{\mathcal E}\,dv=\Omega\mathbf p\,d\mathcal E$, hence
\begin{equation}
\varepsilon_r=1+\frac{\Omega}{\varepsilon_0}\,
\mathbf p^{T}K_{\mathcal E}^{-1}\mathbf p,\qquad
\frac{d^2U}{dD^2}=\Omega\frac{d\mathcal E}{dD}
=\frac{\Omega}{\varepsilon_0\varepsilon_r}.
\label{eps}
\end{equation}
If $\varepsilon_r<0$, then $K_{\mathcal E}$ must have a negative eigenvalue, and the state is no minimum at fixed field. Suppose it has just one. Adding the positive rank-one term in \eqref{K} lowers no eigenvalue, so all but the lowest eigenvalue of $K_D$ are positive. The determinant rule for a rank-one addition gives $\det K_D=\varepsilon_r\det K_{\mathcal E}$. This is a product of two negative numbers, so the lowest eigenvalue of $K_D$ is positive too. The state is a minimum at fixed $D$.

This covers changes that repeat in every cell. It does not exclude domains, which need a larger cell. The premise of a single negative eigenvalue also has a limit. On a mesh of $N$ $k$ points along a cell edge $a$, electronic modes that carry charge across the gap $E_g$ turn unstable once $e|\mathcal E|Na$ exceeds roughly $2\pi E_g$. On such dense meshes the state is a saddle at fixed $D$ as well. It remains stationary, which is all that \eqref{main} needs.

\section{Why the cell is held fixed}

If the plate area can change, the charge per cell is $Q=AD$ and
\begin{equation}
dU=V\,dQ=h\mathcal E(A\,dD+D\,dA)
=\Omega\mathcal E\,dD+h\mathcal E D\,dA ,
\end{equation}
for a cell relaxed at constant $Q$ without external mechanical load. The second term is absent for a rigid cell. For a deformable cell the convenient variable is $Q$, whose derivative is the voltage.

\section{Worked example: a ferroelectric chain}

A cubic cell of edge $a=0.4$ nm, $\Omega=0.0640\,\mathrm{nm^3}$, holds an anion at the origin and a cation at $a/2+u$. Two electrons per cell fill the lower band of
\begin{equation}
H_k=\begin{pmatrix}-\Delta&f_k\\f_k^*&\Delta\end{pmatrix},\quad
f_k=-t\left(e^{-u/\lambda}+e^{u/\lambda}e^{-ika}\right),
\end{equation}
with $\Delta=1.5$ eV, $t=1.2$ eV and $\lambda=0.06$ nm. A positive $u$ lengthens one bond and shortens the other, which changes the two hoppings in opposite senses. The ions add $\frac12Ku^2+Bu^4$, with $K=1300\,\mathrm{eV/nm^2}$ and $B=2.5\times10^5\,\mathrm{eV/nm^4}$.

The core charges are $+4e$ on the cation and $-2e$ at the anion site. With $\bar x$ the Berry-phase centre of the electron pair, the cell dipole is $\Omega P=4eu-2e\bar x$. The constant $4e\,a/2=2ea$ has been dropped; it equals the dipole change when the pair moves by one cell, so this is a choice of branch. All orbitals on 20 $k$ points and the shift $u$ are relaxed at each $D$.

At zero field the polar state has $u=0.0145$ nm and $P_s=22.3\,\mathrm{\mu C/cm^2}$. It lies 11.22 meV per cell below the state with $u=0$. Selected relaxed states are:

\begin{center}
\begin{tabular}{ccccc}
$D/P_s$ & $D$ & $P$ & $\mathcal E$ & $U-U(0)$\\
 & \multicolumn{2}{c}{($\mathrm{\mu C/cm^2}$)} & (MV/cm) & (meV)\\
0.2 & 4.4634 & 4.5516 & $-0.9957$ & $-0.9082$\\
0.4 & 8.9268 & 9.0791 & $-1.7199$ & $-3.3887$\\
0.6 & 13.3903 & 13.5608 & $-1.9257$ & $-6.7322$\\
1.0 & 22.3171 & 22.3171 & $0.0000$ & $-11.2197$
\end{tabular}
\end{center}

The digits are kept because $D-P$ is a small difference. They belong to the mesh of 20 $k$ points: at the same $D$, a dense mesh would shift the listed fields by less than 0.005 MV/cm and the energies by less than 0.005 meV. For $D=0.4P_s$ the difference $D-P$ is $-0.1523\,\mathrm{\mu C/cm^2}=-0.009506\,e/\mathrm{nm^2}$. With $\varepsilon_0=0.055263\,e/(\mathrm{V\,nm})$,
\begin{align}
\mathcal E&=\frac{-0.009506}{0.055263}\,\mathrm{V/nm}=-0.1720\,\mathrm{V/nm},\\
\Omega\mathcal E&=0.0640\times(-0.1720)\,\mathrm{V\,nm^2}
=-0.01101\,\mathrm{V\,nm^2}.
\end{align}
Closely spaced finite differences of the relaxed $U$ give the same value, $-0.01101\,\mathrm{V\,nm^2}$, or $-0.2889\,\mathrm{Ry}\,a_0^2/e$. Over all seven values of $D$ computed, the largest difference between the two sides of \eqref{main} is $2.5\times10^{-10}\,\mathrm{V\,nm^2}$.

The table permits a rougher check by hand. Between $0.2P_s$ and $0.6P_s$, $U$ changes by $-5.824$ meV while $D$ changes by $0.5572\,e/\mathrm{nm^2}$. The ratio is $-0.01045\,\mathrm{V\,nm^2}$, smaller in magnitude than the local slope by 5\%. The leading error of a central difference with half-interval $\eta$ is $\eta^2U'''/6$. The second difference of $\Omega\mathcal E$ in the table estimates $\eta^2U'''$ as $0.00332\,\mathrm{V\,nm^2}$. One sixth of this is $0.00055\,\mathrm{V\,nm^2}$, which accounts for the gap.

The integral $\int_0^{P_s}\Omega\mathcal E\,dD$ is $-11.22$ meV. It agrees with the energy difference found separately from the band eigenvalues at zero field.

A further test asks whether this slope acts as a real field. An open chain with $u=0.00602$ nm is placed in the electron potential energy $+e\mathcal Ex$, with $\mathcal E$ taken from $dU/dD$. Adding one cell raises its dipole by $0.036273\,e\,$nm, on the same branch. The relaxed Bloch state has $0.036267\,e\,$nm. The mismatch is 0.015\% of the chain value, against 0.071\% with 10 $k$ points. Going from 10 to 20 points at the same $D$ changes the field by 0.0035 MV/cm, or 0.2\%.

\section{Reading the numbers}

For the listed $D$ between zero and $P_s$ the polarization exceeds $D$, so the internal field points against it. At $0.4P_s$ a further increase of $D$ makes the field more negative, and $\varepsilon_r=-100$. The lowest Hessian eigenvalue is $-0.0093$ eV at fixed field and $+0.298$ eV at fixed $D$, in scaled coordinates. The second one at fixed field is positive, as the argument above requires. These eigenvalues belong to the mesh of 20 points. The lowest one at fixed $D$ shrinks as the mesh is refined and turns negative between 250 and 300 points, near the estimate $2\pi E_g/(e|\mathcal E|a)\approx280$, while the field of the stationary state stays at $-1.719$ MV/cm. At $P_s$ the permittivity is positive: both the curvature of $U$ and the response to a small fixed field give $26.6$ on this mesh, about 0.1 below the dense-mesh limit.

The parameters are round values in the rough regime of BaTiO$_3$, whose gap is about 3 eV and whose room-temperature polarization is roughly $26\,\mathrm{\mu C/cm^2}$. The chain is not a first-principles calculation of that crystal. The clamped-ion permittivity of the chain, about 3 at $P_s$ and about 3.3 at $0.4P_s$, is low beside a rough 5.5. Supplying the difference as a linear background at the same $D=0.4P_s$ changes the field to about $-1.76$ MV/cm, by roughly 2\%. The original field is 1.7 times a rough breakdown field of 1 MV/cm, so a real film might not sustain this uniform state. Interband tunnelling in the ideal chain, between $10^{-36}$ and $10^{-37}$ per Bloch period, would not be the cause. With rough elastic data, the strain at $P_s$ would be 0.5\% and its energy 1.0 meV per cell, 9\% of the barrier.

The most serious omission is nuclear motion. The thermal energy at 300 K is 25.9 meV and the harmonic zero-point energy of the shift $u$, if only the cation moves and has a rough mass of 48 atomic mass units, is about 10 meV in the polar state at zero field, against a zero-field barrier of 11.2 meV per cell. At fixed $D=P_s$ the uniform shift is stiffer, and the same estimate gives about 28 meV. If the anions recoil, the smaller reduced mass raises both values. The static energy curve therefore cannot predict room-temperature polarization or switching. The derivative relation does survive classical thermal motion of the ions in a fixed cell. This cell, of volume $\Omega$, may contain many unit cells, so that their ions can move differently. Let $R$ denote the ion positions and $U(D,R)$ the value of \eqref{U} with the orbitals stationary at each $D$ and $R$. As in \eqref{main}, the change of the orbitals drops out, so $\partial U/\partial D=\Omega(D-P)/\varepsilon_0$ at fixed $R$. With $F=-k_BT\ln\int e^{-U(D,R)/k_BT}dR$, apart from a kinetic part that does not depend on $D$,
\begin{equation}
\frac{dF}{dD}=\left\langle\frac{\partial U}{\partial D}\right\rangle
=\frac{\Omega}{\varepsilon_0}\left(D-\langle P\rangle\right)
=\Omega\langle\mathcal E\rangle .
\end{equation}
Temperature changes the state and hence the field, while the free energy takes the place of $U$.

\section*{Computed values}
\begin{verbatim}
Cell edge 0.4 nm, volume 0.0640 nm^3, k points 20
Site energies -/+ 1.5 eV, zone-edge gap at u=0 3.0 eV
Hopping 1.2 eV, decay length 0.06 nm
Spring 1300.0 eV/nm^2, quartic 2.5e+05 eV/nm^4
Core charges: cation 4.0 e, anion site -2.0 e
eps0 = 0.055263 e/(V nm)
eps0 in Rydberg units = 0.039789 e^2/(Ry bohr)
Sheet stacks: P = -0.0550 and 0.9450 e/nm^2
Sheet stacks: largest relative energy error 1.9e-06
Spontaneous cation shift 0.01447 nm
Spontaneous polarization 22.317 uC/cm^2
Barrier from band energies 11.2197 meV per cell
Integral of Omega*E dD from 0 to P_s -11.2197 meV per cell
Table: D/Ps, D, P [uC/cm^2], E [MV/cm], u [nm], U-U(0) [meV],
       dU/dD by differences [V nm^2], Omega*E [V nm^2]
0.0   0.0000   0.0000  -0.0000  0.00000    0.0000  -0.0000000  -0.0000000
0.2   4.4634   4.5516  -0.9957  0.00303   -0.9082  -0.0063727  -0.0063727
0.4   8.9268   9.0791  -1.7199  0.00602   -3.3887  -0.0110071  -0.0110071
0.6  13.3903  13.5608  -1.9257  0.00894   -6.7322  -0.0123243  -0.0123243
0.8  17.8537  17.9782  -1.4066  0.01176   -9.8238  -0.0090024  -0.0090024
1.0  22.3171  22.3171   0.0000  0.01447  -11.2197   0.0000000   0.0000000
1.1  24.5488  24.4536   1.0755  0.01578  -10.7595   0.0068835   0.0068835
Largest |dU/dD - Omega*E| 2.5e-10 V nm^2
Main case D = 0.4 Ps: dU/dD = -0.28890 Ry bohr^2/e
Main case: relative permittivity -100.21
Main case: bulk dipole, Berry phase 0.036267 e nm
Main case: bulk dipole, open chain 0.036273 e nm
Dipole mismatch: 0.071 % (10 k), 0.015 % (20 k)
Main field with 10 k points -1.7234 MV/cm
Main field shift, 10 to 20 k points 0.0035 MV/cm
Lowest Hessian eigenvalue, fixed D 0.29838 eV (scaled)
Lowest Hessian eigenvalue, fixed E -0.00927 eV (scaled)
Permittivity at Ps: from U'' 26.614, fixed field 26.615
Clamped-ion permittivity of model at Ps 3.032
Main field if it is raised to rough 5.5: -1.7613 MV/cm
Voltage over k-mesh length 1.376 V
log10 tunnelling probability per Bloch period -35.6
|Main field| / rough breakdown field of 1.0 MV/cm: 1.72
Thermal energy at 300 K 25.85 meV
Zero-point energy, rough mass 48.0 u: 9.64 meV
Strain at Ps, rough coefficient 0.1 m^4/C^2: 0.498 %
Its elastic energy, rough modulus 200 GPa: 0.991 meV per cell
\end{verbatim}
